# Vineyard's Vacancy Jump Rate and Its Change in an Electric Field, part 2

A simulation of drifting vacancies needs a rate for every jump at every field. Can the saddle point be found once, at zero field, and the barrier then shifted by a charge times a distance? Which charge and distance belong in the shift, and up to what field can it be trusted?

Energies are in eV, lengths in Å, charges in units of \(e\), fields in V/Å, frequencies in THz. Nuclei are classical. \(V\) is the potential energy of the ion coordinates \(x_i\) with masses \(m_i\), \(H\) its Hessian, \(m\) the minimum, \(s\) the saddle and \(B=V(s)-V(m)\). With \(y_i=\sqrt{m_i}\,x_i\) and a surface \(S\) separating the wells, the transition-state rate is

\[
\Gamma=\sqrt{\frac{kT}{2\pi}}\;
\frac{\int_S e^{-V/kT}\,dS}{\int_{\rm well}e^{-V/kT}\,d^Ny}.\tag{1}
\]

Its low-temperature limit is Vineyard's rate, with frequencies \(\nu_i\) at \(m\) and real frequencies \(\nu_j'\) at \(s\):

\[
\boxed{\;\Gamma=\nu^*e^{-B/kT},\qquad
\nu^*=\frac{\prod_{i=1}^{N}\nu_i}{\prod_{j=1}^{N-1}\nu_j'}\;}\tag{3}
\]

For one ion in a cosine well of height \(W\) and period \(a\), with \(\kappa=2\pi/a\), a constant force \(f\) (charge times field) gives

\[
B\approx W-\frac{fa}2+\frac{2f^2}{W\kappa^2}.
\]

The example is a ring of four wells, spacing \(a=3\) Å, with three anions of mass 20 u and one vacancy. Each anion feels the substrate \(\frac W2(1-\cos\kappa x_i)\) with \(W=1\) eV; springs with \(K=0.15\) eV/Å\(^2\) join neighbouring ions, also across the vacancy and around the ring. With the vacancy at \(x=0\), ion 1 jumps into it from near \(x=a\) and is at \(a/2\) at the saddle. At 600 K, \(kT=0.05170\) eV; without a field \(B_0=0.7206\) eV, \(\nu^*=5.243\) THz and \(\Gamma_0=4.64\times10^6\) s\(^{-1}\) per direction. The ratio of (1) to (3) is then 0.9841, and it extrapolates to 1.0001 at zero temperature.

The closing table also lists earlier checks: a tilted dividing plane, unequal masses and quantum statistics of the real modes.

### Many ions and their effective charges

In an insulating crystal an ion is not a rigid point charge. When it moves, electrons around it move too. Let \(p(x)\) be the dipole moment along the field as a function of all ion positions, at zero macroscopic field. The Born effective charge of a coordinate is

\[
Z_i(x)=\frac{\partial p}{\partial x_i}.
\]

To first order in the macroscopic field \(E\), the energy is \(V(x)-Ep(x)\). The electrons' response to the displaced ions is already contained in \(Z_i\), so multiplying \(E\) by a further local-field factor would count it twice. In a metal the field is screened and this description does not apply.

Let \(m_E\) and \(s_E\) be the stationary points in the field. The energy of either one changes with \(E\) as

\[
\frac{d}{dE}\left[V(x_E)-Ep(x_E)\right]
=\left(\nabla V-E\nabla p\right)\cdot\frac{dx_E}{dE}-p(x_E)=-p(x_E),
\]

because the bracket before \(dx_E/dE\) vanishes at a stationary point. The shift of the positions thus has no first-order effect on the energy. Subtracting the minimum from the saddle,

\[
\boxed{\;\frac{dB}{dE}=-\left[p(s_E)-p(m_E)\right]\;}\tag{4}
\]

and at weak field \(B\approx B_0-E\,\Delta p\), with

\[
\Delta p=p(s)-p(m)=\int_m^s\sum_iZ_i(x)\,dx_i .\tag{5}
\]

This is the precise form of "displacement times effective charge". The displacements run from the minimum to the saddle, all ions contribute, and the charges are averaged along the path. For a single-valued \(p(x)\), as in the model below, the path between given end positions does not matter, since \(Z_i\) is a gradient. In a real crystal this holds for insulating paths that can be deformed into each other without passing through a metallic state; otherwise their dipole changes may differ by a whole number of charges times a cell length. In a periodic cell each ion has to be followed continuously, without a switch to one of its periodic images. In three dimensions \(\Delta p\) becomes a vector, and the lowering is its scalar product with the field.

### What symmetry fixes

Let \(P\) be the dipole change of a complete jump, from \(m\) to the next minimum \(m'\). If the saddle is a centre of inversion, inversion exchanges \(m\) and \(m'\) and reverses dipole changes. Then \(p(s)-p(m)=p(m')-p(s)\). These two parts add up to \(P\), so

\[
\Delta p=\frac P2 .
\]

In the ring model I give the anions the charge \(q=-2e\) and let their Born charge vary with position:

\[
p=q\sum_i\left[x_i+\frac{\beta}{\kappa}\sin\kappa x_i\right],\qquad
Z_i=q\,(1+\beta\cos\kappa x_i),\qquad\beta=0.25 .
\]

When the vacancy moves from 0 to \(+a\), the whole pattern of ions is shifted by \(a\). The ion that crosses the end of the ring must be relabelled, which takes away \(4a\). The sum of the positions therefore changes by \(3a-4a=-a\): the ions together move one spacing to the left while the vacancy moves one to the right. The sine terms are periodic and do not change. So \(P=-qa=|q|a\), and

\[
\Delta p=\frac{|q|a}2=\frac{2\times3}2=3\ e\text{Å}.
\]

The vacancy behaves as a charge \(+2e\) that has moved by \(a/2\) at the saddle. That \(P\) is given by the fixed charge \(q\) is shown here for this model. In a real crystal that stays insulating along the path, a jump between sites related by a lattice translation also changes the dipole along the jump by an integer charge times the jump length, even though the Born charges vary on the way. If the saddle is a centre of inversion, half of this change is \(\Delta p\). Without such symmetry, \(\Delta p\) has to be found from the Born charges along the path or from the polarization at its ends. The latter is defined only up to a quantum, so enough points in between are needed to follow the right branch.

**Test on the individual ions.** From minimum to saddle the ions move by \(-1.3266\), \(-0.0855\) and \(-0.0879\) Å, which add up to \(-1.5000\) Å. The jumping ion alone contributes, by (5),

\[
q\left[-1.3266+\frac{0.25}{2.0944}\times0.3552\right]e\text{Å}=2.57\ e\text{Å}
\]

with \(q=-2\), where 0.3552 is the change of \(\sin\kappa x_1\). The other two ions supply the missing 0.43 \(e\)Å, though each moves less than 0.1 Å.

Two shortcuts can be judged against \(\Delta p=3\) \(e\)Å. The Born charge at the minimum times the jumping ion's own move gives 3.27, which is 9 % too high. The charge \(q\) times the same move gives 2.65, which is 12 % too low. The Born charge of the jumping ion falls in magnitude from 2.47 to 1.50 on the way, so its value at the site is a poor guide to the average. When the barrier was computed again with the stationary points found afresh in weak fields of both signs, its slope was \(-3.000\) \(e\)Å, in agreement with (4).

### When the linear law is too coarse

To get the next order, differentiate the condition \(\nabla V-E\nabla p=0\) with respect to \(E\) at \(E=0\). With \(g=\nabla p\), this gives \(H\,dx/dE=g\), so the dipole at a stationary point changes at the rate

\[
\alpha=g\cdot\frac{dx}{dE}=g^TH^{-1}g .
\]

Differentiating (4) once more yields \(d^2B/dE^2=\alpha_m-\alpha_s\), and

\[
B(E)\approx B_0-E\,\Delta p+\frac{E^2}2(\alpha_m-\alpha_s).\tag{6}
\]

The second derivatives of \(p\) would change \(H\) to \(H-E\nabla\nabla p\), which does not matter at \(E=0\); they enter at third order in the energy or later. In a real crystal the energy also contains \(-E^2\chi(x)/2\), with \(\chi\) the electronic polarizability at fixed ions. It adds \(-E^2[\chi(s)-\chi(m)]/2\) to (6). The model has no such term.

In terms of the eigenvectors \(e_r\) and eigenvalues \(h_r\) of \(H\), \(\alpha=\sum_r(g\cdot e_r)^2/h_r\). At the minimum all terms are positive or zero. At the saddle the unstable direction contributes negatively: along it the saddle point moves against the force.

**Limit: one ion.** There \(g\) is the charge and \(h=\pm W\kappa^2/2\), so \(E^2(\alpha_m-\alpha_s)/2=2f^2/(W\kappa^2)\), as found above.

In the ring, \(\alpha_m=8.788\) and \(\alpha_s=3.642\) \(e\)Å\(^2\)/V. The second is positive, so the stable directions outweigh the unstable one. The difference, 5.146, was tested against the curvature of the recomputed barrier. The barriers in eV are:

| \(E\) (V/Å) | recomputed | linear | quadratic |
|---|---|---|---|
| 0.02 | 0.6616 | 0.6606 | 0.6616 |
| 0.05 | 0.5770 | 0.5706 | 0.5770 |
| 0.10 | 0.4465 | 0.4206 | 0.4463 |
| 0.15 | 0.3292 | 0.2706 | 0.3285 |

At 0.05 V/Å (5 MV/cm) the linear law exaggerates the lowering by 0.0064 eV, or 4.5 % of the true 0.1436 eV. At 0.15 V/Å it does so by 15 %. The two highest fields in the table, 10 and 15 MV/cm, exceed the breakdown field of many oxides and serve here only to test (6). Even 5 MV/cm is near or above breakdown for oxides of high permittivity such as HfO\(_2\), Ta\(_2\)O\(_5\) or TiO\(_2\). At 2 MV/cm the linear law misses the barrier of the ring by 0.0010 eV, about 2 % in the rate at 600 K. What matters for the exponential factor is the error compared with \(kT\). As long as higher orders are small too, the linear law is therefore sufficient there for

\[
\frac{E^2}2\,|\alpha_m-\alpha_s|\ll kT .
\]

This answers the question at the start for the model: \(H\) and \(g\) at the two zero-field points give an estimate of the field up to which the linear shift can be trusted. In a real crystal the change of \(\chi\) has to be included as well. The prefactor also changes with the field, which (6) does not describe; in the ring it falls by 0.5 % at 0.05 V/Å. Beyond the linear range, (6) supplies the next correction to the barrier without a new search; in the ring it is still within 0.0007 eV of the recomputed barrier at 0.15 V/Å.

### Forward and backward jumps

Let \(+\) mark the vacancy's jump along the field and \(-\) the jump against it. The backward saddle is the forward one translated by \(-a\). Translation leaves \(V\) and the Born charges unchanged, so the translated point is still stationary in the field. It lowers \(p\) by \(|q|a\) and so raises the energy by \(|q|Ea\). Both jumps start from the same minimum, hence

\[
B_--B_+=|q|Ea .\tag{7}
\]

This holds at any field for which the stationary points exist. The second derivatives of the energy are the same at both saddles, so the prefactors are equal too, and

\[
\frac{\Gamma_+}{\Gamma_-}=e^{|q|Ea/kT}.
\]

Inversion about the vacancy turns a backward jump into a forward jump with the field reversed: \(B_-(E)=B_+(-E)\), and likewise for \(\nu^*\). Together with (7), the part of \(B_+\) that is odd in \(E\) is exactly \(-|q|Ea/2\), with no cubic term, and \(\nu^*\) is even in \(E\).

Without this symmetry \(\nu^*\) may have a linear term. Then

\[
kT\,\frac{d\ln\Gamma}{dE}\bigg|_{E=0}=\Delta p+kT\,\frac{d\ln\nu^*}{dE}\bigg|_{E=0},
\]

and a charge read off from measured rates contains a part that grows with temperature and does not belong to the barrier.

At 0.05 V/Å the model has \(B_+=0.5770\) eV and \(B_-=0.8770\) eV, which differ by \(2\times0.05\times3=0.30\) eV. The prefactor has fallen slightly, to 5.219 THz. The forward rate rises by

\[
\frac{\Gamma_+}{\Gamma_0}=\frac{5.219}{5.243}\,\exp\frac{0.1436}{0.0517}\approx16.0 .
\]

The linear law with a fixed prefactor gives \(\exp(0.15/0.0517)=18.2\), too high by 14 %. A modest error in the barrier has become a larger one in the rate. Quadrature of the full flux (1) in this field agrees with Vineyard's rate as it did without one: the ratio is 0.983 at 600 K and extrapolates to 1.0001.

### From jumps to drift

Let \(w_n\) be the probability that the vacancy is at site \(n\), and let successive jumps be independent. This requires that the surrounding crystal takes up the energy of an ion that has crossed, before the ion can return or set off another jump. Three ions on an isolated ring do not ensure this, so the drift and diffusion values below are transition-state estimates for a vacancy in good contact with a heat bath. Then

\[
\frac{dw_n}{dt}=\Gamma_+w_{n-1}+\Gamma_-w_{n+1}-(\Gamma_++\Gamma_-)w_n .
\]

A forward jump changes \(n\) by \(+1\) and \(n^2\) by \(2n+1\); a backward jump changes them by \(-1\) and \(-2n+1\). So

\[
\frac{d\langle n\rangle}{dt}=\Gamma_+-\Gamma_-,\qquad
\frac{d\langle n^2\rangle}{dt}=2\langle n\rangle(\Gamma_+-\Gamma_-)+\Gamma_++\Gamma_- .
\]

Subtracting \(d\langle n\rangle^2/dt=2\langle n\rangle(\Gamma_+-\Gamma_-)\) leaves \(\Gamma_++\Gamma_-\) for the growth of the variance. The drift velocity is \(v=a(\Gamma_+-\Gamma_-)\). The diffusion coefficient, defined by a variance \(2Dt\) in position, is \(D=a^2(\Gamma_++\Gamma_-)/2\), or \(a^2\Gamma_0\) without a field.

With \(\bar B=(B_++B_-)/2\), the even part of the barrier,

\[
v=2a\nu^*e^{-\bar B/kT}\sinh\frac{|q|Ea}{2kT}.\tag{8}
\]

**Limit: weak field.** For \(|q|Ea\ll2kT\) the hyperbolic sine equals its argument, and

\[
\frac vE=\frac{|q|a^2\Gamma_0}{kT}=\frac{|q|D}{kT},
\]

the Einstein relation. It rests on (7): to first order the difference of the two rates depends only on \(B_--B_+=|q|Ea\), however this work is divided between the lowering of one barrier and the raising of the other. Here symmetry divides it into equal halves. At 600 K, \(D=4.18\times10^7\) Å\(^2\)/s (\(4.2\times10^{-9}\) cm\(^2\)/s), and the mobility is \(1.62\times10^9\) Å\(^2\)/(V s) (\(1.6\times10^{-7}\) cm\(^2\)/(V s)).

**Limit: strong field.** Backward jumps become rare. At 0.05 V/Å the forward rate is 331 times the backward one, and \(v=3\times(7.423-0.022)\times10^7=2.22\times10^8\) Å/s, about 2 cm/s. Putting the zero-field barrier and prefactor into (8) gives \(2.53\times10^8\) Å/s, again 14 % too high. The exponential growth of the drift with field is thus present in the linear law, while its size at 0.05 V/Å needs the quadratic term if an error of 14 % is too large.

## Table of computed values

```
site spacing A = 3.0 angstrom; ion mass = 20 u
substrate height W = 1.00 eV; spring K = 0.15 eV/angstrom^2
ion charge Q = -2.0 e; Born charge modulation = 0.25
temperature = 600 K; kT = 0.05170 eV
working field = 0.050 V/angstrom = 5.0 MV/cm
ion positions at minimum (angstrom): 2.8266 6.0000 9.1734
ion positions at saddle (angstrom): 1.5000 5.9145 9.0855
displacements min to saddle (angstrom): -1.3266 -0.0855 -0.0879
sum of displacements = -1.5000 angstrom
frequencies at minimum (THz): 5.0524 5.5274 5.6416
real frequencies at saddle (THz): 5.3232 5.6455
unstable mode, modulus = 4.8235 THz
Vineyard prefactor, zero field = 5.2426 THz
barrier, zero field = 0.72061 eV
rate per direction, zero field = 4.6418e+06 1/s
quadrature/Vineyard at 600,200,100 K, equal masses: 0.98409 0.99498 0.99752
  extrapolated to 0 K: 1.00006
quadrature/Vineyard at 600,200,100 K, unequal masses: 0.98406 0.99496 0.99751
  extrapolated to 0 K: 1.00006
quadrature/Vineyard at 600,200,100 K, with field: 0.98315 0.99472 0.99740
  extrapolated to 0 K: 1.00007
flux ratio, plane tilted 0.3 rad, 100 K = 1.0906
  harmonic formula = 1.0905
dipole change min to saddle = 3.00000 e angstrom
minus barrier slope, re-solved = 3.00000 e angstrom
Born charge of jumping ion at minimum = -2.4674 e
Born charge of jumping ion at saddle = -1.5000 e
site Born charge * ion's own move = 3.2733 e angstrom
Q * ion's own move = 2.6532 e angstrom
alpha at minimum = 8.7876 e angstrom^2/V
alpha at saddle = 3.6418 e angstrom^2/V
barrier curvature, re-solved = 5.1458 e angstrom^2/V
field (V/angstrom): barrier, linear law, quadratic law (eV)
  0.02: 0.66164 0.66061 0.66164
  0.05: 0.57705 0.57061 0.57704
  0.10: 0.44647 0.42061 0.44634
  0.15: 0.32918 0.27061 0.32850
backward barrier at working field = 0.87705 eV
prefactor at working field = 5.2193 THz
forward rate = 7.4233e+07 1/s; backward = 2.2424e+05 1/s
forward rate / zero-field rate = 15.992
linear-law factor exp(E dp/kT) = 18.195
forward/backward rate ratio = 331.05
drift velocity = 2.2203e+08 angstrom/s
drift from plain sinh law = 2.5260e+08 angstrom/s
diffusion coefficient = 4.1776e+07 angstrom^2/s
low-field mobility = 1.6160e+09 angstrom^2/(V s)
largest h nu/kT at minimum = 0.4513
quantum/classical factor, real modes = 1.0074
```
